# Close and Distant Electronic Collisions in the Stopping of Channelled Ions: test program

```python
"""Position-dependent electronic stopping of a fast ion in a crystal channel.

Result under test (Hartree atomic units, bare ion of charge Z, speed v):
  S(b) = (4 pi Z^2/v^2) [ nbar ln(2 v^2/I) + sum_g n_g exp(i g.b) ln(2 v/g) ]
b: lateral position, n_g: lateral Fourier components of the electron density,
nbar: mean density, I: mean excitation energy.  The part of the loss that
follows the density has the share alpha = ln(2v/g)/ln(2v^2/I), which is 1/2
when g^2/2 = I.  Conditions: Z << v, g << v and (excitation energy)/v << g.
The logarithms are tested on a harmonically bound electron (frequency w),
whose excited states can be summed explicitly.  The example is silicon <110>,
with a valence density of superposed free atoms, so bonding is left out.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.special import gammaln, gammaincc, exp1, k0, k1
from pyscf import gto, scf

HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
PROTON_MASS = sc.m_p / sc.m_e


def gauss(lo, hi, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


# ---- generalized sum rule for two interacting electrons on a ring ----
def sum_rule_pair(q, qp, kmax=10):
    k = np.arange(-kmax, kmax + 1)
    one = np.eye(k.size)

    def shift(m):                      # matrix of exp(i m x)
        return np.eye(k.size, k=-m)
    h = np.diag(k**2 / 2).astype(complex)
    h += -0.5 * (shift(1) + shift(-1))
    h += 0.25 * (shift(2) - shift(-2)) / 1j
    ham = np.kron(h, one) + np.kron(one, h)
    ham += 0.4 * (np.kron(shift(1), shift(-1)) + np.kron(shift(-1), shift(1)))
    energy, states = np.linalg.eigh(ham)
    ground = states[:, 0]

    def rho(m):
        return np.kron(shift(m), one) + np.kron(one, shift(m))
    f_q = states.conj().T @ (rho(q) @ ground)
    f_qp = states.conj().T @ (rho(qp) @ ground)
    explicit = np.sum((energy - energy[0]) * f_q * f_qp.conj())
    density = ground.conj() @ (rho(q - qp) @ ground)
    return explicit, q * qp / 2 * density


explicit, closed = sum_rule_pair(3, 1)
assert abs(closed) > 1e-3 and abs(explicit - closed) < 1e-7
print(f"sum rule, explicit sum |M| = {abs(explicit):.6f} a.u.")
print(f"sum rule, closed form  |M| = {abs(closed):.6f} a.u.")

# ---- only momentum transfers above g follow the density ----
theta = 2 * np.pi * np.arange(400) / 400


def angular_mean(q, g):
    dot = q * q - q * g * np.cos(theta)
    return np.mean(dot / (q * q + g * g - 2 * q * g * np.cos(theta)))


below, above = angular_mean(0.7, 1.0), angular_mean(1.4, 1.0)
assert abs(below) < 1e-10 and abs(above - 1) < 1e-10
print(f"angular mean at q = 0.7 g: {abs(below):.4f}; at q = 1.4 g: {above:.4f}")


# ---- harmonically bound electron: explicit sums over excited states ----
def highest_level(v, w):
    n0 = 2 * v * v / w
    return int(n0 + 7 * np.sqrt(n0) + 20)


def mean_log(v, w):
    """Stopping logarithm for g = 0 and its part with q < sqrt(2 w)."""
    n = np.arange(2, highest_level(v, w) + 1)
    y1, y = w / (2 * v * v), n**2 * w / (2 * v * v)
    upper = gammaincc(n - 1, y)
    total = 0.5 * (exp1(y1) + np.sum(upper / (n - 1)))
    part = np.where(y < 1, upper - gammaincc(n - 1, 1.0), 0.0)
    distant = 0.5 * (exp1(y1) - exp1(1.0) + np.sum(part / (n - 1)))
    return total, distant


def lateral_log(v, w, g):
    """Stopping logarithm of the lateral component g, per unit n(g)."""
    u, wu = gauss(np.log(5e-5 * g), np.log(g / 2), 80)
    q_in, area_in = np.exp(u), wu * np.exp(2 * u)
    q_max = v + 8 * np.sqrt(w)
    t, wt = gauss(0.0, np.sqrt(np.log(2 * q_max / g)), 240)
    q_out = g / 2 * np.exp(t * t)
    area_out = wt * 2 * t * q_out**2
    q = np.concatenate([q_in, q_out])[:, None]
    area = np.concatenate([area_in, area_out])[:, None]
    start = np.concatenate([np.zeros(80), np.arccos(g / (2 * q_out))])[:, None]
    x, wx = gauss(0.0, 1.0, 40)
    angle = start + (np.pi - start) * x
    weight = area * (np.pi - start) * wx
    qq = q * q + 0 * angle
    pp = qq + g * g - 2 * q * g * np.cos(angle)
    qp = qq - q * g * np.cos(angle)
    total = 0.0
    for n in range(1, highest_level(v, w) + 1):
        z2 = (n * w / v)**2
        arg = (qp + z2) / (2 * w)
        logs = (n * np.log(np.abs(arg) + 1e-300) - gammaln(n + 1)
                - (qq + pp + 2 * z2) / (4 * w))
        sign = np.sign(arg) if n % 2 else 1.0
        total += np.sum(weight * n * w * sign * np.exp(logs)
                        / ((qq + z2) * (pp + z2)))
    # factor 4: mirror image in angle and the equivalent half-plane
    return 4 * total / (np.pi * np.exp(-g * g / (4 * w)))


w_model = 0.6
print(f"model oscillator energy w = {w_model:.2f} Ha")
for v in (10.0, 20.0):
    total, distant = mean_log(v, w_model)
    assert abs(total - np.log(2 * v * v / w_model)) < 4 / v**2
    assert abs(distant / total - 0.5) < 0.01
    print(f"v={v:.0f}: mean log {total:.4f}, formula "
          f"{np.log(2*v*v/w_model):.4f}, share q<sqrt(2w) {distant/total:.4f}")
for v, g, tol in ((10., 1.1, .10), (20., 1.1, .03), (20., 1.7, .03),
                  (20., 0.3, .10)):
    numeric, formula = lateral_log(v, w_model, g), np.log(2 * v / g)
    share = numeric / mean_log(v, w_model)[0]
    print(f"v={v:.0f}, g={g:.1f}: lateral log {numeric:.4f}, formula "
          f"{formula:.4f}, alpha {share:.4f}, floor {1-share:.4f}")
    assert abs(numeric - formula) < tol
assert share > 0.6                      # wide channel: the half rule fails
w_core, v_core, g_core = 5.0, 9.0, 1.1
core_share = lateral_log(v_core, w_core, g_core) / mean_log(v_core, w_core)[0]
assert core_share > 0.7
print(f"core-like w={w_core:.0f}, v={v_core:.0f}, g={g_core:.1f}: "
      f"alpha {core_share:.4f}, w/(g v) {w_core/(g_core*v_core):.3f}")


# ---- distant loss to one oscillator electron, unit ion charge ----
def dipole_loss(dist, v, w):
    xi = w * dist / v
    return 2 * w * w / v**4 * (k0(xi)**2 + k1(xi)**2)


d0, v0, w0 = 3.8, 9.0, 4.5
side = 2 * quad(lambda t: d0 / (d0**2 + (v0 * t)**2)**1.5, 0, np.inf,
                weight="cos", wvar=w0)[0]
along = 2 * quad(lambda t: v0 * t / (d0**2 + (v0 * t)**2)**1.5, 0, np.inf,
                 weight="sin", wvar=w0)[0]
assert abs((side**2 + along**2) / 2 / dipole_loss(d0, v0, w0) - 1) < 1e-3


# ---- silicon: spherically averaged free-atom valence density ----
def silicon_atom(basis):
    mol = gto.M(atom="Si 0 0 0", basis=basis, spin=2, verbose=0)
    mf = scf.ROHF(mol)
    mf.kernel()
    if not mf.converged:
        mf = mf.newton()
        mf.kernel()
    assert mf.converged
    t, wt = gauss(0.0, 1.0, 900)
    r, wr = 20 * t * t, 40 * t * wt
    c, wc = np.polynomial.legendre.leggauss(6)
    phi = 2 * np.pi * np.arange(8) / 8
    s = np.sqrt(1 - c * c)
    unit = np.array([[s[i] * np.cos(p), s[i] * np.sin(p), c[i]]
                     for i in range(6) for p in phi])
    wang = np.repeat(wc / 2, 8) / 8
    points = (r[:, None, None] * unit).reshape(-1, 3)
    valence = (mf.mo_occ > 0) & (mf.mo_energy > -2)
    core = (mf.mo_occ > 0) & (mf.mo_energy <= -2)
    orbitals = mol.eval_gto("GTOval_sph", points) @ mf.mo_coeff[:, valence]
    dens = (orbitals**2 @ mf.mo_occ[valence]).reshape(r.size, -1) @ wang
    assert core.sum() == 5
    assert abs(np.sum(4 * np.pi * r * r * dens * wr) - 4) < 2e-3
    return r, wr, dens, -mf.mo_energy[core]


A_NM = 0.543
a = A_NM / BOHR_NM
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
atoms = np.vstack([fcc, fcc + 0.25])
proj = np.column_stack([atoms[:, 0] - atoms[:, 1], atoms[:, 2]])
cell = np.array([a / np.sqrt(2), a])
cells = np.array([[i, j] for i in range(-7, 8) for j in range(-7, 8)])
rows = ((proj[:, None, :] + cells[None]) * cell).reshape(-1, 2)
row_weight = 1 / (np.sqrt(2) * a)       # each row occurs twice in the list
grid = np.array([[i / 40, j / 56] for i in range(40) for j in range(56)]) * cell
nearest = np.array([np.min(np.hypot(*(rows - p).T)) for p in grid])
centre = grid[np.argmax(nearest)]

hl = np.array([[h, l] for h in range(-24, 25) for l in range(-34, 35)])
g_vec = 2 * np.pi * hl / cell
g_abs = np.hypot(*g_vec.T)
structure = np.exp(-2j * np.pi * hl @ proj.T).sum(axis=1)
keep = (np.abs(structure) > 1e-6) & (g_abs > 0) & (g_abs < 20)
g_vec, g_abs, structure = g_vec[keep], g_abs[keep], structure[keep]
nbar = 8 * 4 / a**3
plasmon = np.sqrt(4 * np.pi * nbar)


def components(atom, squeeze=1.0, vib=0.0, g0=10.0):
    """n_g/nbar with a smooth convergence factor exp(-(g/g0)^4)."""
    r, wr, dens, _ = atom
    form = np.sinc(np.outer(g_abs / squeeze, r) / np.pi) @ (
        4 * np.pi * r * r * dens * wr)
    damp = np.exp(-(g_abs / g0)**4 - (g_abs * vib)**2 / 2)
    return structure * form * damp / (8 * 4)


def density_ratio(comp, b):
    return 1 + np.sum(comp * np.exp(1j * g_vec @ b)).real


def valence_ratio(comp, b, v, mean_energy):
    wave = comp * np.exp(1j * g_vec @ b) * np.log(2 * v / g_abs)
    return 1 + np.sum(wave).real / np.log(2 * v * v / mean_energy)


atom = silicon_atom("cc-pvqz")
comp = components(atom)
n_rel = density_ratio(comp, centre)

# the same density from a direct sum over atomic rows
spline = CubicSpline(atom[0], atom[2])
z, wz = gauss(0.0, 18.0, 300)
direct = 0.0
for dist in np.hypot(*(rows - centre).T):
    if dist < 18:
        rad = np.sqrt(dist**2 + z * z)
        value = np.where(rad < 19.9, spline(np.minimum(rad, 19.9)), 0.0)
        direct += 2 * np.sum(wz * value) * row_weight
assert abs(direct / nbar / n_rel - 1) < 0.01
assert n_rel < 1


def speed(mev):
    return np.sqrt(2 * mev * 1e6 / HARTREE_EV / PROTON_MASS)


def with_core(v, ratio, factor):
    """Total loss ratio, random loss (Ha/bohr), core part at the centre."""
    pref = 4 * np.pi / v**2
    val = pref * nbar * np.log(2 * v * v / plasmon)
    core_random = core_centre = 0.0
    dist = np.hypot(*(rows - centre).T)
    for binding in atom[3]:
        w = factor * binding
        core_random += pref * 8 * 2 / a**3 * mean_log(v, w)[0]
        core_centre += 2 * row_weight * np.sum(dipole_loss(dist, v, w))
    random = val + core_random
    return (ratio * val + core_centre) / random, random, core_centre


to_ev_nm = HARTREE_EV / BOHR_NM
v = speed(2.0)
ratio = valence_ratio(comp, centre, v, plasmon)
alpha = (1 - ratio) / (1 - n_rel)
g1 = g_abs.min()
val_random = 4 * np.pi / v**2 * nbar * np.log(2 * v * v / plasmon)
print(f"Si lattice constant {A_NM:.3f} nm, centre to rows "
      f"{nearest.max()*BOHR_NM:.4f} nm")
print(f"mean valence density {nbar/BOHR_NM**3:.1f} nm^-3, "
      f"plasmon energy {plasmon*HARTREE_EV:.2f} eV")
print(f"sqrt(2I) = {np.sqrt(2*plasmon)/BOHR_NM:.2f} nm^-1, smallest g = "
      f"{g1/BOHR_NM:.2f} nm^-1")
print(f"2 MeV proton speed {v:.3f} a.u., alpha for smallest g "
      f"{np.log(2*v/g1)/np.log(2*v*v/plasmon):.4f}")
print(f"centre density/mean: Fourier {n_rel:.4f}, row sum {direct/nbar:.4f}")
print(f"valence random loss {val_random*to_ev_nm:.2f} eV/nm, at centre "
      f"{ratio*val_random*to_ev_nm:.2f} eV/nm")
print(f"valence loss ratio {ratio:.4f}, effective alpha {alpha:.4f}, "
      f"floor {1-alpha:.4f}")
assert 0.35 < alpha < 0.7
print("core orbital energies, sign reversed (eV): "
      + ", ".join(f"{e*HARTREE_EV:.0f}" for e in atom[3]))
for mev in (1.0, 2.0, 10.0):
    ve = speed(mev)
    re = valence_ratio(comp, centre, ve, plasmon)
    low, high = with_core(ve, re, 1.0), with_core(ve, re, 2.0)
    assert low[0] < re and high[0] < re
    print(f"{mev:.0f} MeV: valence ratio {re:.4f}, total ratio {low[0]:.4f} "
          f"(core w=1x), {high[0]:.4f} (2x)")
    if mev == 2.0:
        print(f"  random total {low[1]*to_ev_nm:.1f} (1x), "
              f"{high[1]*to_ev_nm:.1f} (2x) eV/nm; core at centre "
              f"{low[2]*to_ev_nm:.2f}, {high[2]*to_ev_nm:.2f} eV/nm")

small = components(silicon_atom("cc-pvtz"))
shift_basis = valence_ratio(small, centre, v, plasmon) - ratio
shift_cut = valence_ratio(components(atom, g0=7.0), centre, v, plasmon) - ratio
assert abs(shift_basis) < 0.02 and abs(shift_cut) < 0.02
print(f"ratio shift, cc-pVTZ instead of cc-pVQZ: {shift_basis:+.5f}")
print(f"ratio shift, Fourier cutoff 7 instead of 10 a.u.: {shift_cut:+.5f}")
shift_i = valence_ratio(comp, centre, v, 1.2 * plasmon) - ratio
print(f"ratio shift, I raised by 20 percent: {shift_i:+.4f}")
tight = components(atom, squeeze=1.1)
print(f"atomic form factor widened 10 percent in g: density "
      f"{density_ratio(tight, centre):.4f}, ratio "
      f"{valence_ratio(tight, centre, v, plasmon):.4f}")
VIB_NM = 0.008
warm = components(atom, vib=VIB_NM / BOHR_NM)
print(f"ratio shift, thermal vibration {VIB_NM:.3f} nm rms: "
      f"{valence_ratio(warm, centre, v, plasmon)-ratio:+.5f}")
OFF_NM = 0.05
side_point = centre + np.array([0.0, OFF_NM / BOHR_NM])
print(f"valence ratio {OFF_NM:.2f} nm off axis along a cube edge: "
      f"{valence_ratio(comp, side_point, v, plasmon):.4f}")
bloch = 1.202 / v**2 / np.log(2 * v * v / plasmon)
beta2 = (v * sc.alpha)**2
print(f"Bloch correction/valence log {bloch:.4f}; (v/c)^2 {beta2:.4f} at 2 MeV, "
      f"{(speed(10.0)*sc.alpha)**2:.4f} at 10 MeV")
print("checks complete")
```

It prints:

```
sum rule, explicit sum |M| = 0.702575 a.u.
sum rule, closed form  |M| = 0.702575 a.u.
angular mean at q = 0.7 g: 0.0000; at q = 1.4 g: 1.0000
model oscillator energy w = 0.60 Ha
v=10: mean log 5.8000, formula 5.8091, share q<sqrt(2w) 0.5000
v=20: mean log 7.1932, formula 7.1954, share q<sqrt(2w) 0.5000
v=10, g=1.1: lateral log 2.8897, formula 2.9004, alpha 0.4982, floor 0.5018
v=20, g=1.1: lateral log 3.5901, formula 3.5936, alpha 0.4991, floor 0.5009
v=20, g=1.7: lateral log 3.1504, formula 3.1583, alpha 0.4380, floor 0.5620
v=20, g=0.3: lateral log 4.9238, formula 4.8929, alpha 0.6845, floor 0.3155
core-like w=5, v=9, g=1.1: alpha 0.8231, w/(g v) 0.505
Si lattice constant 0.543 nm, centre to rows 0.2036 nm
mean valence density 199.9 nm^-3, plasmon energy 16.60 eV
sqrt(2I) = 20.87 nm^-1, smallest g = 20.04 nm^-1
2 MeV proton speed 8.947 a.u., alpha for smallest g 0.5073
centre density/mean: Fourier 0.2986, row sum 0.2986
valence random loss 13.32 eV/nm, at centre 8.45 eV/nm
valence loss ratio 0.6344, effective alpha 0.5212, floor 0.4788
core orbital energies, sign reversed (eV): 1872, 168, 116, 116, 116
1 MeV: valence ratio 0.6323, total ratio 0.3132 (core w=1x), 0.3714 (2x)
2 MeV: valence ratio 0.6344, total ratio 0.3061 (core w=1x), 0.3272 (2x)
  random total 30.2 (1x), 25.9 (2x) eV/nm; core at centre 0.81, 0.04 eV/nm
10 MeV: valence ratio 0.6377, total ratio 0.3381 (core w=1x), 0.3033 (2x)
ratio shift, cc-pVTZ instead of cc-pVQZ: -0.00164
ratio shift, Fourier cutoff 7 instead of 10 a.u.: -0.00005
ratio shift, I raised by 20 percent: -0.0124
atomic form factor widened 10 percent in g: density 0.2065, ratio 0.5786
ratio shift, thermal vibration 0.008 nm rms: +0.00343
valence ratio 0.05 nm off axis along a cube edge: 0.6874
Bloch correction/valence log 0.0027; (v/c)^2 0.0043 at 2 MeV, 0.0213 at 10 MeV
checks complete
```
